# Internal displacement and the piezoelectric constant e33 of wurtzite AlN

## Problem

In wurtzite AlN the polar axis is taken along +c, in the direction from an Al atom to the N atom bonded to it along that axis. The axial bond has length \(uc\). The crystal is stretched by a small strain \(\varepsilon_3\) along c, with the in-plane lattice constant \(a\) and the macroscopic electric field held fixed, the field at zero.

(a) Separate \(e_{33}=dP_3/d\varepsilon_3\) into a part at fixed \(u\) and a part due to the change of \(u\). Express the second through \(a\), \(du/d\varepsilon_3\) and a Born effective charge, and state which atom's charge enters.

(b) Express \(du/d\varepsilon_3\) through second derivatives of the energy. Find its value for a crystal of ideal geometry held together by equal bond-stretching springs.

(c) Evaluate the internal part and its share of the total with these rough typical values, of the size that first-principles calculations give for AlN: \(a=3.1\) Å, \(c=5.0\) Å, \(u=0.38\), \(Z^*_{\rm N}=-2.7\), \(du/d\varepsilon_3=-0.18\), and a fixed-\(u\) part of \(-50\) µC/cm². How firm is the share?

(d) A film is strained by 0.1 %. Which of the conditions assumed above matter most for its response?

The algebra is in atomic units, with \(e=1\). The crystal is insulating, the nuclei are static and the response is linear.

## Solution

### (a) The two parts of e33

The cell holds two Al and two N atoms. In units of c, their heights are

\[
\zeta_{\rm Al}=0,\ \tfrac12,\qquad \zeta_{\rm N}=u,\ \tfrac12+u .
\]

The basal area and the volume are

\[
A=\frac{\sqrt3}{2}a^2,\qquad \Omega=Ac .
\]

Axial strain preserves the symmetry of the crystal. Apart from a rigid shift of the whole crystal, \(u\) is the one internal coordinate that this symmetry leaves free. Hence \(P_3=P_3(\varepsilon_3,u(\varepsilon_3))\), and the chain rule gives

\[
e_{33}=\left.\frac{\partial P_3}{\partial\varepsilon_3}\right|_u
+\left.\frac{\partial P_3}{\partial u}\right|_{\varepsilon_3}\frac{du}{d\varepsilon_3}.
\]

The first term is the clamped-ion part: the atoms follow the strain at fixed reduced heights. To see what it contains, let \(Q_j\) be the core charges and \(\varphi\) the Berry phase of the occupied bands along c. The phase gives the summed reduced heights of the electron centres as \(\varphi/2\pi\). With two electrons per band,

\[
A P_3=\sum_j Q_j\zeta_j-\frac{2}{2\pi}\langle\varphi\rangle ,
\]

where the brackets average over in-plane wave vectors. The length c has cancelled between dipole and volume. At fixed \(\zeta_j\) the core term is constant, so

\[
\left.\frac{\partial P_3}{\partial\varepsilon_3}\right|_u
=-\frac{1}{\pi A}\frac{\partial\langle\varphi\rangle}{\partial\varepsilon_3}.
\]

This part is purely electronic. Rigid ions would give zero.

The polarization is defined up to multiples of \(1/A\), which do not change with \(\varepsilon_3\) at fixed \(a\). The choice of branch therefore does not affect \(e_{33}\).

For the second term, the Born charge of one N sublattice is defined at zero macroscopic field by

\[
Z^*_{\rm N}=\Omega\,\frac{\partial P_3}{\partial z_{\rm N}} .
\]

A change \(du\) moves both N sublattices by \(c\,du\). They are equivalent by symmetry, so their contributions add:

\[
dP_3=\frac{2Z^*_{\rm N}\,c\,du}{\Omega}
=\frac{2Z^*_{\rm N}}{A}\,du
=\frac{4Z^*_{\rm N}}{\sqrt3\,a^2}\,du .
\]

Thus

\[
\boxed{\,e_{33}=e_{33}^{\rm clamped}+\frac{4Z^*_{\rm N}}{\sqrt3\,a^2}\frac{du}{d\varepsilon_3}\,}
\]

and in ordinary units the last term is multiplied by \(e\). The charge is that of the anion and is negative. A rigid shift of the neutral crystal produces no polarization change, so \(Z^*_{\rm Al}=-Z^*_{\rm N}\). Written with the positive Al charge, the internal term needs a minus sign.

The Born charge follows from first-order perturbation theory. Let \(|n\rangle\) be the cell-periodic part of an occupied state at wave vector \(\mathbf k\), and \(\lambda=z_{\rm N}\). The electronic polarization is

\[
P_{\rm el}=-\frac{2}{(2\pi)^3}\int d^3k\sum_n i\langle n|\partial_{k_z}n\rangle .
\]

Differentiation gives

\[
\partial_\lambda\, i\langle n|\partial_{k_z}n\rangle
=i\langle\partial_\lambda n|\partial_{k_z}n\rangle
+i\langle n|\partial_{k_z}\partial_\lambda n\rangle .
\]

The last term equals \(\partial_{k_z}\big(i\langle n|\partial_\lambda n\rangle\big)-i\langle\partial_{k_z}n|\partial_\lambda n\rangle\). Its total derivative integrates to zero over the Brillouin zone. What remains is a number minus its complex conjugate, times \(i\), which is \(-2\,{\rm Im}\langle\partial_\lambda n|\partial_{k_z}n\rangle\). Therefore

\[
Z^*_{\rm N}=Q_{\rm N}+\frac{4\Omega}{(2\pi)^3}\int d^3k\sum_n
{\rm Im}\langle\partial_\lambda n|\partial_{k_z}n\rangle .
\]

Mixing among occupied states drops out of the sum, so the first-order state may be taken as

\[
|\partial_\lambda n\rangle=\sum_{m\ \rm empty}|m\rangle
\frac{\langle m|\partial_\lambda H|n\rangle}{E_n-E_m}.
\]

In density functional perturbation theory \(\partial_\lambda H\) includes the self-consistent change of the Hartree and exchange-correlation potentials. A useful limit is two electrons that follow the N core rigidly. They contribute \(-2\), as they should.

### (b) The response of u

At each strain the crystal chooses \(u\) so that \(\partial E/\partial u=0\). Differentiating this condition along the relaxed path gives

\[
E_{u\varepsilon}+E_{uu}\frac{du}{d\varepsilon_3}=0
\quad\Rightarrow\quad
\frac{du}{d\varepsilon_3}=-\frac{E_{u\varepsilon}}{E_{uu}} .
\]

Stability requires \(E_{uu}>0\). If \(E_{uu}\) approaches zero, the linear result fails.

Now take equal springs, unstretched at zero strain, in the ideal geometry \(u=3/8\), \(c/a=\sqrt{8/3}\). All bonds then have length \(3c/8\). Each N atom has one axial bond to the Al below and three oblique bonds to Al atoms higher by \((\tfrac12-u)c=c/8\). The oblique bonds make an angle with c whose cosine is \((c/8)/(3c/8)=1/3\).

To first order in \(\varepsilon_3\) and \(\delta u\), the elongations are

\[
\delta l_{\rm ax}=c\left(\delta u+\tfrac38\varepsilon_3\right),\qquad
\delta l_{\rm ob}=\tfrac13\,c\left(\tfrac18\varepsilon_3-\delta u\right).
\]

The axial force on N vanishes when the pull of the lower bond equals the vertical pull of the three upper ones:

\[
\delta l_{\rm ax}=3\cdot\tfrac13\,\delta l_{\rm ob}
\quad\Rightarrow\quad
\delta u+\tfrac38\varepsilon_3=\tfrac1{24}\varepsilon_3-\tfrac13\delta u .
\]

Collecting terms gives \(\tfrac43\delta u=-\tfrac13\varepsilon_3\), hence

\[
\frac{du}{d\varepsilon_3}=-\frac14 .
\]

The sign has a simple origin. At fixed \(u\), the axial bond would lengthen by \(3c\varepsilon_3/8\) and each oblique bond by only \(c\varepsilon_3/24\). The N atom moves down relative to this uniform stretch until all four elongations equal \(c\varepsilon_3/8\).

Two special cases help to place this value. If the atoms follow the strain uniformly, \(du/d\varepsilon_3=0\) and there is no internal part. If the axial bond is rigid, \(uc\) is constant and \(du/d\varepsilon_3=-u\). These are not strict bounds: in the ideal geometry, oblique springs more than nine times as stiff as the axial one would make \(du/d\varepsilon_3\) positive.

### A check on a complete model crystal

The decomposition can be tested where every term is computable. Take a tight-binding wurtzite crystal with the same \(a\) and \(c\), one orbital per atom at \(\pm3\) eV (cation above anion), and hopping \(1.5\,(1.9\ \text{Å}/d)^2\) eV across a bond of length \(d\). The core charges are 2 for the cation and 0 for the anion. Each bond also has a spring of 10 eV/Å² with rest length 1.85 Å. These parameters are not fitted to AlN. The values below use a 4 × 4 mesh of in-plane wave vectors; a 12 × 12 mesh changes the Born charge by 0.0007 and the other quantities by less than 0.0001 in the units shown.

In a tight-binding model the orbitals move with the atoms, so the integral of part (a) must be supplemented by position terms: the charge on the moved orbital travels with it, and charge transferred between sites changes height. The integral alone supplies only a small part of the result here. With these terms, perturbation theory gives \(Z^*_{\rm anion}=-2.106\), and so does the Berry-phase change when one anion sublattice alone is moved. The energy derivatives give \(du/d\varepsilon_3=-0.1897\), in agreement with direct relaxation. The formula then gives

\[
-0.0221+0.0960=0.0739\ e/\text{Å}^2 .
\]

Berry phases of relaxed cells at small finite strains give the same total to within 0.0001 \(e\)/Å². With the cation charge and no minus sign, the sum would be \(-0.118\) \(e\)/Å², which has the wrong sign.

### (c) Numbers for AlN

The cell area is \(A=8.323\) Å², and the geometric factor is

\[
\frac{4e}{\sqrt3\,a^2}=385.0\ \text{µC/cm}^2 .
\]

The internal part is therefore

\[
385.0\times(-2.7)\times(-0.18)=187\ \text{µC/cm}^2
\quad(0.117\ e/\text{Å}^2),
\]

and the total is

\[
e_{33}=-50+187=137\ \text{µC/cm}^2
\quad(0.086\ e/\text{Å}^2).
\]

The share of the internal part is

\[
s=\frac{187.1}{137.1}=136\,\% .
\]

A share above 100 % means that the clamped-ion part opposes the internal part; its own share is \(-36\) %. The internal displacement supplies more than the whole response, and the electrons at fixed \(u\) take some of it back.

To judge how firm this is, write \(I\) for the internal part and \(C\) for the clamped part:

\[
s=\frac{I}{I+C}=\frac{1}{1+C/I}.
\]

For \(C=0\) the share is 100 %. As \(C\) approaches \(-I\), the total vanishes and the share diverges, so it is then no longer a useful measure. Here, margins of 0.1 in \(Z^*_{\rm N}\), 0.02 in \(du/d\varepsilon_3\) and 10 µC/cm² in \(C\) give a range from 123 % to 160 %. Within these margins the share stays above 100 %, but its second digit is uncertain.

The spring model at the AlN-like geometry gives \(du/d\varepsilon_3=-0.26\), larger in magnitude than the input \(-0.18\). It gives the same sign but is too crude for the value: it omits bond bending, long-range electrostatic forces and the electronic energy. Their separate effects are not determined here.

### (d) The strained film

Take short-circuited electrodes first, so that the field stays at zero. At \(\varepsilon_3=0.1\) %, \(u\) then changes by \(-0.00018\), which corresponds to \(-0.0009\) Å at fixed c. The axial bond nevertheless lengthens, by

\[
c\left(u+\frac{du}{d\varepsilon_3}\right)\varepsilon_3
=5.0\times0.20\times0.001=0.001\ \text{Å}.
\]

The polarization change is \(137.1\times0.001=0.137\) µC/cm².

**Electrical condition.** With open electrodes the free charge is fixed, so the change in displacement field is zero. For a static relative permittivity \(\kappa\) at fixed strain, in SI units,

\[
0=e_{33}\varepsilon_3+\epsilon_0\kappa\mathcal E,
\qquad
\Delta P_3=-\epsilon_0\mathcal E=\frac{e_{33}\varepsilon_3}{\kappa}.
\]

With a rough \(\kappa=10\), the net polarization change falls tenfold to 0.014 µC/cm². The strain-induced field has a magnitude of about 0.15 MV/cm, well below a rough breakdown field of 5 MV/cm. This comparison, and the tunnelling estimate that follows, assume that the spontaneous polarization of the unstrained film is screened by surface or electrode charge; an unscreened polarization step of roughly 9 µC/cm² would by itself give about 10 MV/cm at \(\kappa=10\). It would take roughly 400 nm for this field to produce a potential drop equal to a 6 eV gap, so interband tunnelling across such a distance is negligible. Mobile charge matters more: a sheet density of \(8.6\times10^{11}\) cm⁻² is enough to mask the short-circuit polarization change.

The same field pushes the negatively charged N atoms towards +c, so \(u\) falls by less than with short-circuited electrodes. It also stiffens the film. Its stress adds \(e_{33}^2/(\epsilon_0\kappa)\) to the stiffness, which is about 5 % of a rough short-circuit \(C_{33}\) of 400 GPa.

**Mechanical condition.** If the sides are free, they contract. Since \(a\) is then no longer fixed, \(dP_3\) depends on the branch chosen for the polarization. The measurable response is the charge that flows between short-circuited electrodes, divided by the original area. The constant \(e_{31}\) used here is the proper one, which describes this flow. For a lateral contraction of 0.2 times the axial strain and a rough \(e_{31}=-60\) µC/cm², the effective constant gains

\[
2\times(-60)\times(-0.2)=24\ \text{µC/cm}^2,
\]

or 18 % of \(e_{33}\).

**Smaller corrections.** Warming by 300 K with a rough in-plane expansion coefficient of \(5\times10^{-6}\) K⁻¹ lowers the factor \(1/a^2\) by 0.30 %. This does not include any temperature dependence of \(Z^*_{\rm N}\), \(du/d\varepsilon_3\) or the clamped part. In the spring model, the magnitude of \(du/d\varepsilon_3\) falls by 0.49 % between zero strain and 0.1 % strain.

First-principles totals for AlN are roughly 150 µC/cm², so the 137 µC/cm² found from rounded inputs is of typical size. A thin film vibrating through its thickness is close to the laterally clamped case, whereas a slender bar stretched along c is close to the free-sided one. For the numbers used here, the electrical boundary condition changes the net polarization most, by a factor of ten; free sides change the effective constant by about a fifth. The numerical output below lists the values used.

## Computed results

```
TEST CRYSTAL (tight binding, not AlN values)
relaxed u                         0.3773
Z* anion, perturbation theory     -2.1061
Z* anion, Berry phase             -2.1061
Z* cation, Berry phase            2.1061
du/dstrain, energy derivatives    -0.1897
du/dstrain, direct relaxation     -0.1897
clamped part            -0.02209 e/angstrom^2
internal part, formula  0.09603 e/angstrom^2
total, formula          0.07394 e/angstrom^2
total, relaxed cells    0.07395 e/angstrom^2
ideal stretching springs: du/dstrain -0.2500
ALN-LIKE EXAMPLE (rough typical inputs)
a, c                    3.1, 5.0 angstrom
u, Z* anion, du/dstrain 0.38, -2.7, -0.18
cell area               8.323 angstrom^2
4e/(sqrt(3) a^2)        385.0 uC/cm2
clamped part            -50.0 uC/cm2
internal part           187.1 uC/cm2
internal part           0.1168 e/angstrom^2
total e33               137.1 uC/cm2
total e33               0.0856 e/angstrom^2
internal share          136 %
clamped share           -36 %
margins: Z* 0.1, slope 0.02, clamped 10.0 uC/cm2
share range             123 to 160 %
FILM AND NEGLECTED EFFECTS (rough inputs)
axial strain            0.1 %
u change times c        -0.00090 angstrom
axial bond change       0.00100 angstrom
short-circuit delta P   0.1371 uC/cm2
relative permittivity   10
open-circuit field      0.155 MV/cm
rough breakdown field   5.0 MV/cm
open-circuit net P      0.0137 uC/cm2
stiffness C33           400 GPa
piezoelectric stiffening 5.3 %
e31 -60 uC/cm2, lateral contraction ratio 0.2
free-side addition to e33 24.0 uC/cm2
free-side addition      18 % of total
masking sheet density   8.56e+11 1/cm2
band gap                6.0 eV
tunnelling distance     387 nm
expansion 5e-06 1/K, warming 300 K
prefactor change on warming -0.30 %
spring du/dstrain at zero strain -0.2637
its change at film strain -0.49 %
```
